# Flux reversal between ion-induced crystallization and amorphization: test program

```python
"""Flux reversal of an ion-irradiated amorphous/crystal interface.

Result under test: interface defects made at rate g*flux and lost in pairs give
    v = Omega*sqrt(g*w/(2*s))*sqrt(flux) - V*flux      (v > 0: crystal grows)
    flux_R = Omega**2*g*w/(2*s*V**2),  w = nu*exp(-E_m/(k*T)).
g: defects per ion; w: hop rate; s: area per interface site; d: layer spacing;
Omega: volume crystallized per hop; V: volume amorphized per ion.
Rate equations are solved numerically, and a lattice random-walk simulation
checks the pair-loss law and measures departures from it. SI units inside,
except energies, which are in eV.
"""
import math
import random
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

KB = Boltzmann / elementary_charge       # eV/K
lattice = 0.543e-9                       # rough silicon lattice parameter
s, d, Omega = lattice**2 / 2, lattice / 4, lattice**3 / 8
E_m, nu, g, V = 1.2, 1e13, 4, 2e-27
cascade_radius = 5e-9
T0, T1, flux1 = 500.0, 550.0, 1e16


def hop_rate(T):
    return nu * math.exp(-E_m / (KB * T))


def density(flux, w, sink=0.0, erase=False, volume=V):
    """Steady defect density from the rate balance, by root finding."""
    linear = sink + (volume * flux / d if erase else 0.0)
    return brentq(lambda n: g * flux - linear * n - 2 * w * s * n * n,
                  0.0, 1e25, xtol=1.0, rtol=1e-14, maxiter=500)


def velocity(flux, T):
    w = hop_rate(T)
    return Omega * w * density(flux, w) - V * flux


def reversal(T, sink=0.0, erase=False, volume=V):
    """Flux at which growth and amorphization cancel, by root finding."""
    w = hop_rate(T)

    def balance(log_flux):
        flux = math.exp(log_flux)
        n = density(flux, w, sink, erase, volume)
        return Omega * w * n / (flux * volume) - 1
    return math.exp(brentq(balance, math.log(1e10), math.log(1e22),
                           xtol=1e-12, rtol=1e-14))


def energy(function, T, h=0.5):
    """Apparent activation energy in eV, by a central difference."""
    change = math.log(function(T + h) / function(T - h))
    return -change / (1 / (KB * (T + h)) - 1 / (KB * (T - h)))


def close(a, b, tolerance):
    assert abs(a / b - 1) < tolerance, (a, b, tolerance)


# Mean-field reversal, its energy and the transient
w0 = hop_rate(T0)
for T in (450.0, T0, T1):
    close(reversal(T), Omega**2 * g * hop_rate(T) / (2 * s * V**2), 1e-8)
flux_R = reversal(T0)
E_R = energy(reversal, T0)
close(E_R, E_m, 1e-5)
n0 = density(flux_R, w0)
tau = n0 / (g * flux_R)
times = np.array([0.5, 1.0, 3.0]) * tau
path = solve_ivp(lambda t, y: [tau / n0 * (g * flux_R - 2*w0*s*(n0*y[0])**2)],
                 (0, 3), [0.0], t_eval=times / tau, rtol=1e-9, atol=1e-11)
assert np.max(np.abs(path.y[0] - np.tanh(times / tau))) < 1e-6
close(density(4 * flux_R, w0) / n0, 2.0, 1e-8)

# Growth optimum, universal form and apparent energies
best = minimize_scalar(lambda u: -velocity(u * flux_R, T0) / (V * flux_R),
                       bounds=(0.01, 1.0), method="bounded",
                       options={"xatol": 1e-8})
close(best.x, 0.25, 1e-4)
close(-best.fun, 0.25, 1e-6)
flux_R1 = reversal(T1)
growth1 = velocity(flux1, T1) / flux1
close(growth1, V * (math.sqrt(flux_R1 / flux1) - 1), 1e-8)
E_growth = energy(lambda T: Omega * hop_rate(T)
                  * density(flux1, hop_rate(T)), T1)
E_net = energy(lambda T: velocity(flux1, T), T1)
close(E_growth, E_m / 2, 1e-5)
close(E_net, E_m / 2 / (1 - math.sqrt(flux1 / flux_R1)), 1e-3)
prefactor = Omega**2 * g * nu / (2 * s * V**2)
T_R = {}
for flux in (1e15, 1e16, 1e17):
    T_R[flux] = brentq(lambda T: velocity(flux, T) / (V * flux), 350, 800)
    close(T_R[flux], E_m / (KB * math.log(prefactor / flux)), 1e-8)

# Thermally recovering damage pockets
E_a, rho, V_c = 0.1, 100.0, 2e-26


def pocket_volume(T):
    return V_c / (1 + rho * math.exp(-E_a / (KB * T)))


locked = pocket_volume(T0) / V_c
E_pocket = energy(lambda T: reversal(T, volume=pocket_volume(T)), T0)
close(E_pocket, E_m + 2 * E_a * (1 - locked), 1e-4)

# Single-defect sinks and erasure of defects by amorphization
hops_R = V / (g * Omega)
sink_chance = 0.01
x = sink_chance * hops_R
sink_factor = reversal(T0, sink=sink_chance * w0) / flux_R
close(sink_factor, 1 - x, 1e-8)
E_sink = energy(lambda T: reversal(T, sink=sink_chance * hop_rate(T)), T0)
E_fixed = energy(lambda T: reversal(T, sink=sink_chance * w0), T0)
close(E_sink, E_m, 1e-5)
close(E_fixed, E_m / (1 - x), 1e-3)
k1 = sink_chance * w0
n_sink = density(flux_R, w0, k1)
step = 1e-4
exponent_sink = math.log(density(flux_R * math.exp(step), w0, k1)
                         / density(flux_R * math.exp(-step), w0, k1)) / (2*step)
close(exponent_sink, (k1 + 2*w0*s*n_sink) / (k1 + 4*w0*s*n_sink), 1e-6)
erase_factor = reversal(T0, erase=True) / flux_R
close(erase_factor, 2 / 3, 1e-8)
E_erase = energy(lambda T: reversal(T, erase=True), T0)
close(E_erase, E_m, 1e-5)

# Lattice walkers: time unit is one mean hop time, feed is defects/site/hop time
L = 200
M = L * L
near = [(((i // L + 1) % L) * L + i % L, ((i // L - 1) % L) * L + i % L,
         (i // L) * L + (i + 1) % L, (i // L) * L + (i % L - 1) % L)
        for i in range(M)]
radius = cascade_radius / math.sqrt(s)
reach = int(radius) + 1
disc = [(a, b) for a in range(-reach, reach + 1)
        for b in range(-reach, reach + 1) if a * a + b * b <= radius**2]
errors = []


def walk(feed, seed, far=False, clustered=False, blocks=3500):
    """Time-averaged occupancy of annihilating random walkers."""
    rng = random.Random(seed)
    rnd = rng.random
    burst = g if clustered else 1
    ions = M * feed / burst
    pos = rng.sample(range(M), int(M * math.sqrt(feed / 2)))
    where = [-1] * M
    for i, site in enumerate(pos):
        where[site] = i

    def remove(site):
        i = where[site]
        where[site] = -1
        last = pos.pop()
        if last != site:
            pos[i] = last
            where[last] = i

    counts = []
    for _ in range(blocks):
        for _ in range(200):
            i = int(rnd() * (len(pos) + ions))
            if i < len(pos):
                site = pos[i]
                target = int(rnd() * M) if far else near[site][int(4 * rnd())]
                if where[target] < 0:
                    where[site] = -1
                    where[target] = i
                    pos[i] = target
                elif target != site:
                    remove(site)
                    remove(target)
            else:
                cx, cy = int(rnd() * L), int(rnd() * L)
                for _ in range(burst):
                    while True:
                        if clustered:
                            a, b = disc[int(rnd() * len(disc))]
                            cell = ((cx + a) % L) * L + (cy + b) % L
                        else:
                            cell = int(rnd() * M)
                        if where[cell] < 0:
                            break
                    where[cell] = len(pos)
                    pos.append(cell)
        counts.append(len(pos))
    counts = np.array(counts[blocks // 5:], float)
    weight = 1 / (counts + ions)          # mean waiting time in each state
    mean = np.sum(counts * weight) / np.sum(weight)
    parts = [np.mean(c) for c in np.array_split(counts, 8)]
    errors.append(np.std(parts, ddof=1) / math.sqrt(8) / mean)
    return mean / M


feed0 = g * flux_R * s / w0
feeds = [feed0 / 16, feed0, 4 * feed0]
far_ratio = walk(feed0, 1, far=True) / math.sqrt(feed0 / 2)
close(far_ratio, 1.0, 0.04)              # statistical error near one percent
single = [walk(f, 10 + i) for i, f in enumerate(feeds)]
cluster = [walk(f, 20 + i, clustered=True) for i, f in enumerate(feeds)]
single_ratio = [t / math.sqrt(f / 2) for t, f in zip(single, feeds)]
cluster_ratio = [t / math.sqrt(f / 2) for t, f in zip(cluster, feeds)]
p_single = math.log(single[2] / single[0]) / math.log(64)
p_cluster = math.log(cluster[2] / cluster[0]) / math.log(64)
assert min(single_ratio) > 1.1 and 0.38 < p_single < 0.5
assert cluster[0] < single[0] and p_single < p_cluster < 1
p_local = math.log(cluster[2] / cluster[1]) / math.log(4)
walk_factor = (cluster[1] / (feed0 * hops_R)) ** (1 / (1 - p_local))
feed_R = walk_factor * feed0
balance_check = walk(feed_R, 30, clustered=True) / (feed_R * hops_R)
close(balance_check, 1.0, 0.07)          # sampling and interpolation error

# Neglected heating and thermal epitaxy, with rough inputs
ion_energy, contact = 1e6, 500.0
heating = flux_R * ion_energy * elementary_charge / contact
heat_factor = math.exp(E_m / KB * (1 / T0 - 1 / (T0 + heating)))
spe_speed, spe_energy = 3e6, 2.7
spe = spe_speed * math.exp(-spe_energy / (KB * T1))
spe_ratio = spe / (growth1 * flux1)
assert spe_ratio < 1e-3

print(f"Lattice parameter (rough): {lattice*1e9:.3f} nm")
print(f"Site area s: {s*1e18:.4f} nm2; layer spacing d: {d*1e9:.4f} nm")
print(f"Volume per hop Omega: {Omega*1e27:.5f} nm3")
print(f"Hop energy E_m: {E_m:.2f} eV; attempt rate nu: {nu:.1e} 1/s")
print(f"Defects per ion g: {g}; amorphized volume V: {V*1e27:.2f} nm3")
print(f"Hop rate w at {T0:.0f} K: {w0:.3f} 1/s")
print(f"Prefactor of reversal flux: {prefactor*1e-4:.3e} 1/(cm2 s)")
print(f"Reversal flux at {T0:.0f} K: {flux_R*1e-4:.3e} 1/(cm2 s)")
print(f"Same reversal flux in SI: {flux_R:.3e} 1/(m2 s)")
print(f"Reversal energy from roots: {E_R:.4f} eV")
for flux, T in T_R.items():
    print(f"Reversal temperature at {flux*1e-4:.0e} 1/(cm2 s): {T:.1f} K")
print(f"Defect density at reversal, {T0:.0f} K: {n0*1e-18:.4f} 1/nm2")
print(f"Site occupancy at reversal: {n0*s:.4f}")
print(f"Defect lifetime tau at reversal: {tau:.3f} s")
print(f"Hops per defect at reversal: {w0*tau:.2f}")
print(f"Rms walk in a lifetime: {math.sqrt(w0*tau*s)*1e9:.2f} nm")
print(f"Cascade radius (rough): {cascade_radius*1e9:.1f} nm")
overlap = 1 / (flux_R * math.pi * cascade_radius**2)
print(f"Mean time between ions in one cascade area: {overlap:.3f} s")
print(f"Fastest growth at flux/reversal flux: {best.x:.4f}")
print(f"Fastest growth speed at {T0:.0f} K: {-best.fun*V*flux_R*1e9:.3e} nm/s")
print(f"Reversal flux at {T1:.0f} K: {flux_R1*1e-4:.3e} 1/(cm2 s)")
print(f"Net growth per ion, {T1:.0f} K, {flux1*1e-4:.0e} 1/(cm2 s): "
      f"{growth1*1e27:.3f} nm3")
print(f"Net growth for 1e15 ions/cm2 there: {growth1*1e19*1e9:.2f} nm")
print(f"Energy of growth term there: {E_growth:.4f} eV")
print(f"Apparent energy of net growth there: {E_net:.4f} eV")
print(f"Pocket model E_a: {E_a:.2f} eV; rho: {rho:.0f}; "
      f"V_c: {V_c*1e27:.0f} nm3")
print(f"Pocket model locked fraction: {locked:.4f}")
print(f"Pocket model reversal energy: {E_pocket:.4f} eV")
print(f"Sink chance per hop: {sink_chance:.3f}; x: {x:.4f}")
print(f"Reversal flux factor with sinks: {sink_factor:.4f}")
print(f"Reversal energy, sink rate follows hops: {E_sink:.4f} eV")
print(f"Reversal energy, athermal sink rate: {E_fixed:.4f} eV")
print(f"Flux exponent of density with sinks: {exponent_sink:.4f}")
print(f"Reversal flux factor with defect erasure: {erase_factor:.4f}")
print(f"Reversal energy with defect erasure: {E_erase:.4f} eV")
print(f"Simulation lattice: {L} x {L} sites; feed f0: {feed0:.3e}")
print(f"Random-target density/mean field: {far_ratio:.3f}")
print("Scattered density/mean field at f0/16, f0, 4f0: "
      + ", ".join(f"{r:.3f}" for r in single_ratio))
print("Clustered density/mean field at f0/16, f0, 4f0: "
      + ", ".join(f"{r:.3f}" for r in cluster_ratio))
print(f"Flux exponent, scattered: {p_single:.3f}; clustered: {p_cluster:.3f}")
print(f"Largest relative sampling error: {max(errors):.3f}")
print(f"Reversal flux factor, clustered walkers: {walk_factor:.2f}")
print(f"Growth/amorphization at corrected reversal: {balance_check:.3f}")
print(f"Ion energy: {ion_energy*1e-6:.1f} MeV; "
      f"contact conductance (rough): {contact:.0f} W/(m2 K)")
print(f"Beam heating at reversal flux: {heating:.2f} K")
print(f"Reversal flux factor with that heating held fixed: {heat_factor:.3f}")
print(f"Thermal epitaxy inputs (rough): {spe_speed:.0e} m/s, "
      f"{spe_energy:.1f} eV")
print(f"Thermal epitaxy/net beam growth at {T1:.0f} K: {spe_ratio:.1e}")
print("done: every assertion held")
```

Running it gives:

```
Lattice parameter (rough): 0.543 nm
Site area s: 0.1474 nm2; layer spacing d: 0.1358 nm
Volume per hop Omega: 0.02001 nm3
Hop energy E_m: 1.20 eV; attempt rate nu: 1.0e+13 1/s
Defects per ion g: 4; amorphized volume V: 2.00 nm3
Hop rate w at 500 K: 8.027 1/s
Prefactor of reversal flux: 1.358e+24 1/(cm2 s)
Reversal flux at 500 K: 1.090e+12 1/(cm2 s)
Same reversal flux in SI: 1.090e+16 1/(m2 s)
Reversal energy from roots: 1.2000 eV
Reversal temperature at 1e+11 1/(cm2 s): 460.5 K
Reversal temperature at 1e+12 1/(cm2 s): 498.5 K
Reversal temperature at 1e+13 1/(cm2 s): 543.2 K
Defect density at reversal, 500 K: 0.1357 1/nm2
Site occupancy at reversal: 0.0200
Defect lifetime tau at reversal: 3.113 s
Hops per defect at reversal: 24.98
Rms walk in a lifetime: 1.92 nm
Cascade radius (rough): 5.0 nm
Mean time between ions in one cascade area: 1.168 s
Fastest growth at flux/reversal flux: 0.2500
Fastest growth speed at 500 K: 5.452e-03 nm/s
Reversal flux at 550 K: 1.371e+13 1/(cm2 s)
Net growth per ion, 550 K, 1e+12 1/(cm2 s): 5.406 nm3
Net growth for 1e15 ions/cm2 there: 54.06 nm
Energy of growth term there: 0.6000 eV
Apparent energy of net growth there: 0.8220 eV
Pocket model E_a: 0.10 eV; rho: 100; V_c: 20 nm3
Pocket model locked fraction: 0.0924
Pocket model reversal energy: 1.3815 eV
Sink chance per hop: 0.010; x: 0.2498
Reversal flux factor with sinks: 0.7502
Reversal energy, sink rate follows hops: 1.2000 eV
Reversal energy, athermal sink rate: 1.5998 eV
Flux exponent of density with sinks: 0.5620
Reversal flux factor with defect erasure: 0.6667
Reversal energy with defect erasure: 1.2000 eV
Simulation lattice: 200 x 200 sites; feed f0: 8.010e-04
Random-target density/mean field: 0.999
Scattered density/mean field at f0/16, f0, 4f0: 1.456, 1.306, 1.231
Clustered density/mean field at f0/16, f0, 4f0: 1.371, 1.283, 1.210
Flux exponent, scattered: 0.460; clustered: 0.470
Largest relative sampling error: 0.015
Reversal flux factor, clustered walkers: 1.58
Growth/amorphization at corrected reversal: 0.998
Ion energy: 1.0 MeV; contact conductance (rough): 500 W/(m2 K)
Beam heating at reversal flux: 3.49 K
Reversal flux factor with that heating held fixed: 1.213
Thermal epitaxy inputs (rough): 3e+06 m/s, 2.7 eV
Thermal epitaxy/net beam growth at 550 K: 1.0e-08
done: every assertion held
```
